# Coulomb-Oscillation Shift from Magnetization Rotation in a Single-Electron Transistor: test program

```python
"""
Result under test: in a single-electron transistor the Coulomb peaks move by
  dVG = (C*dmu_I - CS*dmu_S - CD*dmu_D - CG*dmu_G) / (e*CG)
when magnetization rotation changes the internal chemical potentials dmu of
island I, source S, drain D and gate G. C = CS + CD + CG.
With only the island changed by 1 meV and C/CG = 20, the shift is 20 mV.
Working units: charge e, potential mV, energy meV, resistance megaohm,
current nA, conductance microsiemens. Electron energies are used throughout.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

E_CHARGE = const.e
MEV = 1e-3 * E_CHARGE
CAP_AF = np.array([20.0, 18.0, 2.0])          # source, drain, gate
CAP = CAP_AF * 1e-18 * 1e-3 / E_CHARGE        # in e per mV
C_TOTAL = CAP.sum()
C_GATE = CAP[2]
RATIO = C_TOTAL / C_GATE
TEMPERATURE = 4.2
KT = const.k * TEMPERATURE / MEV
RESIST = np.array([1.0, 1.0])
DMU = 1.0
STATES = np.arange(-4, 7)
ISLAND_ONLY = np.array([0.0, 0.0, 0.0, DMU])  # order S, D, G, I
NO_SHIFT = np.zeros(4)


def grand_energy(n, volts, shifts, spacing=0.0):
    """Field energy minus source work plus internal energy of the island."""
    n = np.asarray(n, dtype=float)
    phi = np.asarray(volts) + shifts[:3]
    phi_island = (CAP @ phi - n) / C_TOTAL
    drop = phi[:, None] - phi_island[None, :]
    plate_charge = CAP[:, None] * drop
    field = 0.5 * np.sum(CAP[:, None] * drop**2, axis=0)
    work = np.sum(plate_charge * phi[:, None], axis=0)
    return field - work + n * shifts[3] + 0.5 * spacing * n**2


def bose_factor(x):
    """x/(exp(x/kT)-1), with its limit kT at x = 0."""
    safe = np.where(np.abs(x) < 1e-12, 1e-12, x)
    return safe / np.expm1(safe / KT)


def current(vg, bias, shifts, resist, spacing):
    volts = np.array([bias / 2, -bias / 2, vg])
    addition = np.diff(grand_energy(STATES, volts, shifts, spacing))
    cost = addition[None, :] + volts[:2, None]
    rate_in = bose_factor(cost) / resist[:, None]
    rate_out = bose_factor(-cost) / resist[:, None]
    log_ratio = np.log(rate_in.sum(axis=0) / rate_out.sum(axis=0))
    log_p = np.concatenate(([0.0], np.cumsum(log_ratio)))
    prob = np.exp(log_p - log_p.max())
    prob /= prob.sum()
    return -np.sum(prob[:-1] * rate_in[0] - prob[1:] * rate_out[0])


def conductance(vg, shifts=NO_SHIFT, resist=RESIST, spacing=0.0):
    bias = 0.02
    forward = current(vg, bias, shifts, resist, spacing)
    backward = current(vg, -bias, shifts, resist, spacing)
    return (forward - backward) / (2 * bias)


def refine_peak(center, half_window, shifts, resist=RESIST, spacing=0.0):
    found = minimize_scalar(
        lambda v: -conductance(v, shifts, resist, spacing),
        bounds=(center - half_window, center + half_window),
        method="bounded", options={"xatol": 1e-6})
    return found.x


def scan_peak(low, high, resist=RESIST, spacing=0.0):
    grid = np.linspace(low, high, 41)
    values = [conductance(v, NO_SHIFT, resist, spacing) for v in grid]
    return refine_peak(grid[int(np.argmax(values))], 5.0, NO_SHIFT,
                       resist, spacing)


def follow_peak(start, final_shifts, spacing=0.0):
    """Follow one peak continuously while the chemical potentials change."""
    position = start
    for fraction in np.linspace(0.0, 1.0, 6)[1:]:
        position = refine_peak(position, 12.0, fraction * final_shifts,
                               RESIST, spacing)
    return position


# Addition energy from fields and source work against the closed formula
rng = np.random.default_rng(4)
for _ in range(20):
    volts = rng.uniform(-30, 30, 3)
    shifts = rng.uniform(-2, 2, 4)
    n = int(rng.integers(-3, 4))
    direct = np.diff(grand_energy([n, n + 1], volts, shifts))[0]
    formula = ((n + 0.5) / C_TOTAL
               - CAP @ (volts + shifts[:3]) / C_TOTAL + shifts[3])
    assert abs(direct - formula) < 1e-9

# Conductance peaks: position, period and shift under rotation
first_peak = scan_peak(5.0, 75.0)
second_peak = scan_peak(85.0, 155.0)
period = second_peak - first_peak
assert abs(first_peak - 0.5 / C_GATE) < 0.01
assert abs(period - 1 / C_GATE) < 0.01
rotated_peak = follow_peak(first_peak, ISLAND_ONLY)
shift = rotated_peak - first_peak
assert abs(shift - 20.0) < 0.01
reverse_shift = follow_peak(first_peak, -ISLAND_ONLY) - first_peak
assert abs(reverse_shift + 20.0) < 0.01

# Which electrodes rotate decides the result
cases = {
    "island only": ISLAND_ONLY,
    "both leads only": np.array([DMU, DMU, 0.0, 0.0]),
    "gate only": np.array([0.0, 0.0, DMU, 0.0]),
    "island and both leads": np.array([DMU, DMU, 0.0, DMU]),
    "island, leads and gate": np.full(4, DMU),
}
case_shift = {}
for name, changes in cases.items():
    moved = follow_peak(first_peak, changes) - first_peak
    law = (C_TOTAL * changes[3] - CAP @ changes[:3]) / C_GATE
    assert abs(moved - law) < 0.01, name
    case_shift[name] = moved

# Peak height, thermal width and conductance at fixed gate voltage
peak_g = conductance(first_peak)
assert abs(peak_g * 2 * RESIST.sum() - 1) < 0.002
half_x = brentq(lambda x: x / np.sinh(x) - 0.5, 1.0, 4.0)
right = brentq(lambda v: conductance(v) - peak_g / 2,
               first_peak, first_peak + 35)
left = brentq(lambda v: conductance(v) - peak_g / 2,
              first_peak - 35, first_peak)
width = right - left
assert abs(width / (2 * half_x * KT * RATIO) - 1) < 0.01
fixed_gate_g = conductance(first_peak, ISLAND_ONLY)
x_rot = DMU / KT
# Tails of neighbouring peaks are absent from the single-peak formula
assert abs(fixed_gate_g / peak_g - x_rot / np.sinh(x_rot)) < 0.01

# A tunnel-resistance change alters height but not position
other_resist = np.array([3.0, 1.0])
other_peak = scan_peak(5.0, 75.0, other_resist)
other_g = conductance(other_peak, NO_SHIFT, other_resist)
assert abs(other_peak - first_peak) < 0.01
assert abs(other_g * 2 * other_resist.sum() - 1) < 0.002

# Rough island: parabolic spin-degenerate hole band, mass 0.5 electron mass
volume_nm3 = 30.0 * 30.0 * 5.0
density_cm3 = 3e20
density_m3 = density_cm3 * 1e6
mass_ratio = 0.5
mass = mass_ratio * const.m_e
holes = density_m3 * volume_nm3 * 1e-27
k_fermi = (3 * np.pi**2 * density_m3) ** (1 / 3)
fermi_mev = const.hbar**2 * k_fermi**2 / (2 * mass) / MEV
spacing = 2 * fermi_mev / (3 * holes)
spaced_first = scan_peak(5.0, 75.0, RESIST, spacing)
spaced_second = scan_peak(85.0, 155.0, RESIST, spacing)
spaced_period = spaced_second - spaced_first
spaced_shift = follow_peak(spaced_first, ISLAND_ONLY, spacing) - spaced_first
assert abs(spaced_period - period - RATIO * spacing) < 0.01
assert abs(spaced_shift - shift) < 0.01

# Origin of the shift: p shell, spin-orbit coupling, exchange, crystal field
root = 1 / np.sqrt(2)
LX = root * np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]], dtype=complex)
LY = root * np.array([[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]])
LZ = np.diag([1.0, 0.0, -1.0]).astype(complex)
SX = 0.5 * np.array([[0, 1], [1, 0]], dtype=complex)
SY = 0.5 * np.array([[0, -1j], [1j, 0]])
SZ = 0.5 * np.diag([1.0, -1.0]).astype(complex)


def shell_levels(direction, spin_orbit, exchange, crystal):
    h = spin_orbit * sum(np.kron(a, b) for a, b in
                         ((LX, SX), (LY, SY), (LZ, SZ)))
    spin = sum(c * s for c, s in zip(direction, (SX, SY, SZ)))
    h = h + exchange * np.kron(np.eye(3), spin)
    h = h + crystal * np.kron(LZ @ LZ, np.eye(2))
    return np.linalg.eigvalsh(h)


def rotation_change(spin_orbit, exchange, crystal):
    along_z = shell_levels((0, 0, 1), spin_orbit, exchange, crystal)
    along_x = shell_levels((1, 0, 0), spin_orbit, exchange, crystal)
    return along_z - along_x


so_mev, exchange_mev, crystal_mev = 100.0, 100.0, 2.0
shell_change = rotation_change(so_mev, exchange_mev, crystal_mev)[-1]
no_so = np.max(np.abs(rotation_change(0.0, exchange_mev, crystal_mev)))
no_crystal = np.max(np.abs(rotation_change(so_mev, exchange_mev, 0.0)))
# Second-order terms in crystal field / exchange set this tolerance
assert abs(shell_change - crystal_mev / 2) < 0.05
assert no_so < 1e-9 and no_crystal < 1e-9

# Sizes of neglected effects
field_t = 0.5
mu_b = const.physical_constants["Bohr magneton"][0]
zeeman = mu_b * field_t / MEV                 # g = 2, spin one half
orbital = const.hbar * E_CHARGE * field_t / (2 * mass) / MEV
carrier_drift = shift / holes                 # dmu taken linear in density
offset_drift = 0.01 / C_GATE
r_quantum = const.h / E_CHARGE**2 / 1e6
tunnel_coupling = r_quantum / (4 * np.pi**2) * np.sum(1 / RESIST)

print(f"Capacitances S, D, G: {CAP_AF[0]:.0f}, {CAP_AF[1]:.0f}, "
      f"{CAP_AF[2]:.0f} aF; total {CAP_AF.sum():.0f} aF")
print(f"Total-to-gate capacitance ratio: {RATIO:.1f}")
print(f"Given island chemical-potential change: {DMU:.1f} meV")
print(f"Temperature: {TEMPERATURE:.1f} K; kT: {KT:.3f} meV")
print(f"Tunnel resistances: {RESIST[0]:.1f}, {RESIST[1]:.1f} megaohm")
print(f"Addition energy step e^2/C: {1 / C_TOTAL:.3f} meV")
print(f"Charging energy e^2/(2C): {0.5 / C_TOTAL:.3f} meV")
print(f"First peak before rotation: {first_peak:.2f} mV")
print(f"Same peak after rotation: {rotated_peak:.2f} mV")
print(f"Shift for +1 meV: {shift:.3f} mV")
print(f"Shift for -1 meV: {reverse_shift:.3f} mV")
print(f"Peak period: {period:.2f} mV")
print(f"Shift as fraction of period: {shift / period:.3f}")
print(f"Compensating gate-induced charge: {shift * C_GATE:.3f} e")
for name, moved in case_shift.items():
    print(f"Shift, +1 meV in {name}: {moved + 0.0:.2f} mV")
print(f"Peak conductance: {1000 * peak_g:.1f} nS")
print(f"Thermal full width at half height: {width:.2f} mV")
print(f"Conductance at old peak after rotation: {1000*fixed_gate_g:.1f} nS")
print(f"Resistance factor at fixed gate: {peak_g / fixed_gate_g:.2f}")
print(f"Source resistance changed to {other_resist[0]:.1f} megaohm: "
      f"peak {other_peak:.2f} mV, {1000 * other_g:.1f} nS")
print(f"p shell: spin-orbit {so_mev:.0f}, exchange {exchange_mev:.0f}, "
      f"crystal field {crystal_mev:.0f} meV")
print(f"p-shell top level, z minus x: {shell_change:.3f} meV")
print(f"Largest change without spin-orbit: {no_so:.1e} meV")
print(f"Largest change without crystal field: {no_crystal:.1e} meV")
print(f"Rough island volume: {volume_nm3:.0f} nm3; "
      f"hole density: {density_cm3:.1e} cm^-3")
print(f"Rough hole mass: {mass_ratio:.1f} electron masses; "
      f"hole number: {holes:.0f}")
print(f"Rough Fermi energy: {fermi_mev:.0f} meV")
print(f"Mean level spacing: {spacing:.3f} meV")
print(f"Level spacing converted to gate voltage: {RATIO * spacing:.2f} mV")
print(f"With level spacing: period {spaced_period:.2f} mV, "
      f"shift {spaced_shift:.3f} mV")
print(f"Rotating field: {field_t:.1f} T")
print(f"Zeeman energy: {zeeman:.4f} meV; gate: {RATIO * zeeman:.2f} mV")
print(f"Orbital energy per unit of L: {orbital:.4f} meV; gate: {RATIO * orbital:.2f} mV")
print(f"Shift change per added carrier: {carrier_drift:.4f} mV")
print(f"Gate error from 0.01 e offset drift: {offset_drift:.2f} mV")
print(f"Dimensionless tunnel coupling: {tunnel_coupling:.5f}")
print("finished without a failed check")
```

Running it gives:

```
Capacitances S, D, G: 20, 18, 2 aF; total 40 aF
Total-to-gate capacitance ratio: 20.0
Given island chemical-potential change: 1.0 meV
Temperature: 4.2 K; kT: 0.362 meV
Tunnel resistances: 1.0, 1.0 megaohm
Addition energy step e^2/C: 4.005 meV
Charging energy e^2/(2C): 2.003 meV
First peak before rotation: 40.05 mV
Same peak after rotation: 60.05 mV
Shift for +1 meV: 20.000 mV
Shift for -1 meV: -20.000 mV
Peak period: 80.11 mV
Shift as fraction of period: 0.250
Compensating gate-induced charge: 0.250 e
Shift, +1 meV in island only: 20.00 mV
Shift, +1 meV in both leads only: -19.00 mV
Shift, +1 meV in gate only: -1.00 mV
Shift, +1 meV in island and both leads: 1.00 mV
Shift, +1 meV in island, leads and gate: 0.00 mV
Peak conductance: 250.1 nS
Thermal full width at half height: 31.62 mV
Conductance at old peak after rotation: 88.5 nS
Resistance factor at fixed gate: 2.83
Source resistance changed to 3.0 megaohm: peak 40.05 mV, 125.0 nS
p shell: spin-orbit 100, exchange 100, crystal field 2 meV
p-shell top level, z minus x: 0.985 meV
Largest change without spin-orbit: 0.0e+00 meV
Largest change without crystal field: 4.3e-14 meV
Rough island volume: 4500 nm3; hole density: 3.0e+20 cm^-3
Rough hole mass: 0.5 electron masses; hole number: 1350
Rough Fermi energy: 327 meV
Mean level spacing: 0.161 meV
Level spacing converted to gate voltage: 3.23 mV
With level spacing: period 83.34 mV, shift 20.000 mV
Rotating field: 0.5 T
Zeeman energy: 0.0289 meV; gate: 0.58 mV
Orbital energy per unit of L: 0.0579 meV; gate: 1.16 mV
Shift change per added carrier: 0.0148 mV
Gate error from 0.01 e offset drift: 0.80 mV
Dimensionless tunnel coupling: 0.00131
finished without a failed check
```
